# Time-reversible propagators for density-dependent Hamiltonians and their energy drift: test program

```python
# Propagators for i dc/dt = H[N]c, H = h0 + diag v[N], N_j = 2|c_j|^2 (Hartree a.u.).
# E = 2 c^+ h0 c + U[N], U = N.W.N/4 + lam/(6 dx^2) sum N^3, v=U', f=U'', g=U'''.
# etrs : c1 = exp(-ih H1/2) exp(-ih H0/2) c0 ; state: H from self-consistent midpoint
# orbital ; avg: H from (N0+N1)/2. k = number of fixed-point corrections
# to the starting potential v[N0] (None = converged).
# Tested: h^3 local errors, global orders, response dN = tau^2/2 D dv, energy identities,
# reversal defect i h^2 (gam h^2 f D)^k vdot c, energy gain per step
# relative to the converged step, (h^2/2)(gam h^2)^k Q_k to leading order,
# Q_k = Ndot.f(Df)^k Ndot, gam = 1/8 (etrs, state), 1/4 (avg).
import numpy as np
from scipy.linalg import eigh_tridiagonal, eigh
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants as pc

EV = pc['Hartree energy in eV'][0]
FS = pc['atomic unit of time'][0] * 1e15
dx, om = 0.4, 0.5
x = dx * np.arange(-30, 31)
d0 = 1 / dx**2 + 0.5 * om**2 * x**2
off = np.full(len(x) - 1, -0.5 / dx**2)
h0 = np.diag(d0) + np.diag(off, 1) + np.diag(off, -1)
W = 1 / np.sqrt((x[:, None] - x[None, :])**2 + 1)
GAM = {'etrs': 1 / 8, 'state': 1 / 8, 'avg': 1 / 4}
nrm = np.linalg.norm
dens = lambda c: 2 * abs(c)**2
pot = lambda N, lam: 0.5 * W @ N + lam * N**2 / (2 * dx**2)
Uf = lambda N, lam: 0.25 * N @ W @ N + lam * np.sum(N**3) / (6 * dx**2)
energy = lambda c, lam: 2 * np.vdot(c, h0 @ c).real + Uf(dens(c), lam)
kern = lambda c, lam, u: 0.5 * W @ u + lam * dens(c) * u / dx**2
eig = lambda v: eigh_tridiagonal(d0 + v, off)
app = lambda e, t, c: e[1] @ (np.exp(-1j * t * e[0]) * (e[1].T @ c))
rich = lambda F, h: (4 * F(h / 2) - F(h)) / 3

def Dop(c, w, a=dx):
    fl = 2 * (c[:-1].conj() * c[1:]).real / a**2 * np.diff(w)
    out = np.zeros(len(w)); out[:-1] += fl; out[1:] -= fl
    return out

def step(s, c, h, k, lam, full=False):
    N0 = dens(c); vt = pot(N0, lam); cm = None; it = 0
    if s == 'etrs':
        cm = app(eig(vt), h / 2, c)
    while True:
        e = eig(vt)
        if s == 'etrs':
            c1 = app(e, h / 2, cm); vn = pot(dens(c1), lam)
        elif s == 'state':
            cm = app(e, h / 2, c); c1 = app(e, h, c); vn = pot(dens(cm), lam)
        else:
            c1 = app(e, h, c); vn = pot((N0 + dens(c1)) / 2, lam)
        if (it == k) if k is not None else (abs(vn - vt).max() < 1e-13):
            break
        vt = vn; it += 1
        assert it < 60
    return (c1, vt, vn, cm, it) if full else c1

def flow(c, t, lam):
    rhs = lambda _, y: -1j * (h0 @ y + pot(dens(y), lam) * y)
    return solve_ivp(rhs, (0, t), c, method='DOP853', rtol=1e-13, atol=1e-15).y[:, -1]

def chain(c, k, lam):
    Nd = 4 * (c.conj() * (-1j) * (h0 @ c)).real
    u = kern(c, lam, Nd)
    for _ in range(k):
        u = kern(c, lam, Dop(c, u))
    return Nd, u

gauss = lambda y: np.exp(-(y - 0.5)**2 / 4.5 + 0.4j * y + 0.2j * y**2)
c = gauss(x); c = c / nrm(c); lam = 0.5
print(f"grid: {len(x)} points, dx = {dx} bohr; trap omega = {om} Ha; test lambda = {lam} Ha bohr^2")
H = h0 + np.diag(pot(dens(c), lam))
cd = -1j * H @ c; Nd, vd = chain(c, 0, lam)
cdd = -1j * (vd * c + H @ cd)
Ndd = 4 * (c.conj() * cdd).real + 4 * abs(cd)**2
fNdd = kern(c, lam, Ndd); vdd = fNdd + lam / dx**2 * Nd**2
com = H @ (vd * c) - vd * (H @ c)
loc = {'etrs': -1j * vdd * c / 12 + com / 24, 'state': 1j * vdd * c / 24 - com / 12}
loc['avg'] = loc['state'] - 1j * fNdd * c / 8
A, B = Nd @ fNdd, lam / dx**2 * np.sum(Nd**3)
odd = {'etrs': (-A / 8, -B / 12), 'state': (A / 8, B / 24), 'avg': (0.0, B / 24)}
ref = {t: flow(c, t, lam) for t in (0.04, -0.04, 0.02, -0.02, 1.0)}
for s in GAM:
    err = lambda h: step(s, c, h, None, lam) - ref[h]
    m = rich(lambda h: (err(h) - err(-h)) / (2 * h**3), 0.04)
    rel = nrm(m - loc[s]) / nrm(loc[s]); assert rel < 2e-3
    En = lambda h: energy(step(s, c, h, None, lam), lam)
    me = rich(lambda h: (En(h) - En(-h)) / (2 * h**3), 0.04)
    assert abs(me - sum(odd[s])) < 1e-2 * (abs(odd[s][0]) + abs(odd[s][1]))
    rev = nrm(step(s, step(s, c, 0.3, None, lam), -0.3, None, lam) - c); assert rev < 1e-11
    print(f"{s}: |local err|/h^3 meas {nrm(m):.5f} pred {nrm(loc[s]):.5f} au^-3; "
          f"dE/h^3 meas {me:.4e} pred {sum(odd[s]):.4e} Ha/au^3")
    for k, p in ((0, 1), (1, 2), (None, 2)):
        er = []
        for n in (25, 50):
            y = c.copy()
            for _ in range(n):
                y = step(s, y, 1.0 / n, k, lam)
            er.append(nrm(y - ref[1.0]))
        o = np.log2(er[0] / er[1]); assert abs(o - p) < 0.12
        print(f"  global order {s} k={k}: {o:.3f}")
Lh = lambda y: app(eig(pot(dens(y), lam)), 0.15, y)
assert nrm(Lh(step('etrs', c, 0.3, None, lam)) - step('state', Lh(c), 0.3, None, lam)) < 1e-11
assert nrm(step('etrs', c.conj(), 0.3, 1, lam) - step('etrs', c, -0.3, 1, lam).conj()) < 1e-12
# short-time density response, and continuum limit of D
w = np.sin(x); v0 = pot(dens(c), lam); ep, tau = 1e-3, 0.02
rs = sum(dens(app(eig(v0 + ep * w), t, c)) - dens(app(eig(v0 - ep * w), t, c))
         for t in (tau, -tau)) / (2 * ep * tau**2)
assert nrm(rs - Dop(c, w)) < 2e-3 * nrm(rs) and w @ Dop(c, w) < 0
ce = []
for a in (0.2, 0.1):
    y = a * np.arange(-int(round(12 / a)), int(round(12 / a)) + 1); n = dens(gauss(y))
    ex = -4 * (y - 0.5) / 4.5 * n * np.cos(y) - n * np.sin(y)
    ce.append(nrm(Dop(gauss(y), np.sin(y), a) - ex) / nrm(ex))
assert 3.5 < ce[0] / ce[1] < 4.5
print(f"response vs D: rel dev {nrm(rs - Dop(c, w)) / nrm(rs):.1e}; D->continuum ratio {ce[0] / ce[1]:.2f}")
# exact energy identities at a large step
N0 = dens(c)
for s in GAM:
    for k in (0, 1):
        c1, vt, vn, cm, _ = step(s, c, 0.5, k, lam, True); N1 = dens(c1)
        work = (v0 @ (dens(cm) - N0) + vt @ (N1 - dens(cm))) if s == 'etrs' else vt @ (N1 - N0)
        assert abs(energy(c1, lam) - energy(c, lam) - (Uf(N1, lam) - Uf(N0, lam) - work)) < 1e-12
c1, vt, vn, _, _ = step('avg', c, 0.5, 1, 0, True)
assert abs(energy(c1, 0) - energy(c, 0) + (vt - vn) @ (dens(c1) - N0)) < 1e-12
c1, _, _, cm, _ = step('etrs', c, 0.5, None, 0, True); a, b = dens(cm) - N0, dens(c1) - dens(cm)
assert abs(energy(c1, 0) - energy(c, 0) - 0.25 * (a @ W @ a - b @ W @ b)) < 1e-12
# reversal defect and extra energy of truncated iterations
for k, l, hh in ((0, lam, 0.06), (1, lam, 0.06), (2, 0.0, 0.3)):
    Ndk, u = chain(c, k, l)
    for s in GAM:
        dfc = lambda h: sum(step(s, step(s, c, t, k, l), -t, k, l) - c for t in (h, -h)) / (2 * h**(2 * k + 2))
        ext = lambda h: sum(energy(step(s, c, t, k, l), l) - energy(step(s, c, t, None, l), l)
                            for t in (h, -h)) / (2 * h**(2 * k + 2))
        md, pd = rich(dfc, hh), 1j * GAM[s]**k * u * c
        me, pe = rich(ext, hh), 0.5 * GAM[s]**k * Ndk @ u
        assert nrm(md - pd) < 0.03 * nrm(pd) and abs(me - pe) < 0.03 * abs(pe)
        assert np.sign(me) == (-1)**k
        print(f"k={k} lam={l} {s}: defect/h^{2*k+2} {nrm(md):.4e} pred {nrm(pd):.4e}; "
              f"dE/h^{2*k+2} {me:.4e} pred {pe:.4e} (au)")
# nonlocal exchange form of the same lam=0 dynamics: one power of h per sweep
def fock_iter(h, n):
    P0 = np.outer(c, c.conj()); P = P0; out = []
    for _ in range(n):
        e, V = eigh(h0 + np.diag(2 * W @ P.diagonal().real) - W * P)
        y = V @ (np.exp(-1j * h * e) * (V.conj().T @ c)); out.append(y)
        P = (P0 + np.outer(y, y.conj())) / 2
    return out
fa, fb = fock_iter(0.05, 14), fock_iter(0.025, 14)
assert abs(energy(fa[-1], 0) - energy(c, 0)) < 1e-12
for k in (1, 2):
    on = np.log2(nrm(fa[k] - fa[-1]) / nrm(fb[k] - fb[-1]))
    ol = np.log2(nrm(step('avg', c, 0.2, k, 0) - step('avg', c, 0.2, None, 0))
                 / nrm(step('avg', c, 0.1, k, 0) - step('avg', c, 0.1, None, 0)))
    assert abs(on - (k + 2)) < 0.25 and abs(ol - (2 * k + 2)) < 0.25
    print(f"iteration error order k={k}: nonlocal {on:.2f}, local {ol:.2f}")

# worked example: kicked two-electron trap, exact exchange (lam = 0)
v = np.zeros(len(x))
for _ in range(300):
    g0 = eig(v)[1][:, 0]; vn = pot(dens(g0), 0); res = abs(vn - v).max(); v = (v + vn) / 2
    if res < 1e-12:
        break
assert res < 1e-12
kap, h, ns = 0.5, 0.25, 400
ck = g0 * np.exp(1j * kap * x); E0 = energy(ck, 0)
print(f"kick {kap} 1/bohr, h = {h} au = {h*FS*1e3:.3f} as, T = {h*ns:.0f} au = {h*ns*FS:.3f} fs")
print(f"E ground {energy(g0, 0):.6f} Ha, E kicked {E0:.6f} Ha, excitation {E0 - energy(g0, 0):.6f} Ha")
for k in range(3):
    print(f"Q_{k} at t=0: {np.dot(*chain(ck, k, 0)):.5e} au")
SG = {'etrs': 1, 'state': -1, 'avg': 0}
emod = lambda s, y: energy(y, 0) + SG[s] * h**2 / 16 * np.dot(*chain(y, 0, 0))

def run(s, k, y, track=True):
    E, M, Q, its = [energy(y, 0)], [emod(s, y)], 0.0, 0
    for _ in range(ns):
        if track and k is not None:
            Q += np.dot(*chain(y, k, 0)) / ns
        y, _, _, _, it = step(s, y, h, k, 0, True); its += it
        if track:
            E.append(energy(y, 0)); M.append(emod(s, y))
    return y, np.array(E) - E[0], np.array(M) - M[0], Q, its / ns
drift, fin = {}, {}
for s, k in (('avg', 0), ('avg', 1), ('avg', 2), ('etrs', 1), ('state', 1)):
    y, E, M, Q, _ = run(s, k, ck)
    pr = ns * h**2 / 2 * (GAM[s] * h**2)**k * Q
    drift[s, k], fin[s, k] = M[-1], y
    assert abs(M[-1] - pr) < 0.1 * abs(pr) and np.sign(M[-1]) == (-1)**k
    print(f"{s} k={k}: <Q_k> {Q:.4e} au, drift {M[-1]:.4e} Ha = {M[-1]*EV:.4e} eV, pred {pr:.4e} Ha")
for s in GAM:
    y, E, M, _, its = run(s, None, ck); fin[s, None] = y
    if s == 'avg':
        assert abs(E).max() < 1e-10
    else:
        assert abs(M).max() < 0.15 * abs(E).max() and abs(M).max() < 0.1 * abs(drift[s, 1])
    print(f"{s} converged: max|dE| {abs(E).max():.3e} Ha, max|dEmod| {abs(M).max():.3e} Ha, sweeps {its:.1f}")
for s, k in (('avg', 1), ('etrs', 1), ('etrs', None)):
    y = run(s, k, fin[s, k].conj(), False)[0].conj()
    df, dE = nrm(y - ck), energy(y, 0) - E0
    if k is None:
        assert df < 1e-9 and abs(dE) < 1e-9
    else:
        assert df > 1e-6 and abs(dE - 2 * drift[s, k]) < 0.1 * abs(2 * drift[s, k])
    print(f"round trip {s} k={k}: |c - c0| {df:.3e}, dE {dE:.4e} Ha")
print("PASS")
```

Output:

```
grid: 61 points, dx = 0.4 bohr; trap omega = 0.5 Ha; test lambda = 0.5 Ha bohr^2
etrs: |local err|/h^3 meas 0.01397 pred 0.01397 au^-3; dE/h^3 meas 7.8377e-03 pred 7.8377e-03 Ha/au^3
  global order etrs k=0: 1.004
  global order etrs k=1: 1.994
  global order etrs k=None: 2.000
state: |local err|/h^3 meas 0.01548 pred 0.01548 au^-3; dE/h^3 meas -7.4994e-03 pred -7.4994e-03 Ha/au^3
  global order state k=0: 1.004
  global order state k=1: 2.002
  global order state k=None: 2.000
avg: |local err|/h^3 meas 0.03170 pred 0.03170 au^-3; dE/h^3 meas -3.3829e-04 pred -3.3829e-04 Ha/au^3
  global order avg k=0: 1.004
  global order avg k=1: 1.998
  global order avg k=None: 2.000
response vs D: rel dev 3.7e-04; D->continuum ratio 3.97
k=0 lam=0.5 etrs: defect/h^2 1.6785e-01 pred 1.6785e-01; dE/h^2 8.7094e-02 pred 8.7094e-02 (au)
k=0 lam=0.5 state: defect/h^2 1.6785e-01 pred 1.6785e-01; dE/h^2 8.7094e-02 pred 8.7094e-02 (au)
k=0 lam=0.5 avg: defect/h^2 1.6785e-01 pred 1.6785e-01; dE/h^2 8.7094e-02 pred 8.7094e-02 (au)
k=1 lam=0.5 etrs: defect/h^4 1.2697e-02 pred 1.2698e-02; dE/h^4 -4.7349e-03 pred -4.7349e-03 (au)
k=1 lam=0.5 state: defect/h^4 1.2697e-02 pred 1.2698e-02; dE/h^4 -4.7349e-03 pred -4.7349e-03 (au)
k=1 lam=0.5 avg: defect/h^4 2.5395e-02 pred 2.5395e-02; dE/h^4 -9.4698e-03 pred -9.4698e-03 (au)
k=2 lam=0.0 etrs: defect/h^6 5.0899e-05 pred 5.0901e-05; dE/h^6 2.7122e-05 pred 2.7112e-05 (au)
k=2 lam=0.0 state: defect/h^6 5.0894e-05 pred 5.0901e-05; dE/h^6 2.7113e-05 pred 2.7112e-05 (au)
k=2 lam=0.0 avg: defect/h^6 2.0332e-04 pred 2.0360e-04; dE/h^6 1.0840e-04 pred 1.0845e-04 (au)
iteration error order k=1: nonlocal 2.97, local 3.93
iteration error order k=2: nonlocal 3.97, local 5.87
kick 0.5 1/bohr, h = 0.25 au = 6.047 as, T = 100 au = 2.419 fs
E ground 1.186745 Ha, E kicked 1.432074 Ha, excitation 0.245329 Ha
Q_0 at t=0: 4.74626e-02 au
Q_1 at t=0: -6.90846e-03 au
Q_2 at t=0: 1.22465e-03 au
avg k=0: <Q_k> 4.5360e-02 au, drift 5.6486e-01 Ha = 1.5371e+01 eV, pred 5.6700e-01 Ha
avg k=1: <Q_k> -3.4708e-03 au, drift -6.7240e-04 Ha = -1.8297e-02 eV, pred -6.7788e-04 Ha
avg k=2: <Q_k> 6.1876e-04 au, drift 1.8450e-06 Ha = 5.0205e-05 eV, pred 1.8883e-06 Ha
etrs k=1: <Q_k> -3.4683e-03 au, drift -3.3785e-04 Ha = -9.1933e-03 eV, pred -3.3870e-04 Ha
state k=1: <Q_k> -3.4727e-03 au, drift -3.3775e-04 Ha = -9.1906e-03 eV, pred -3.3914e-04 Ha
etrs converged: max|dE| 1.857e-04 Ha, max|dEmod| 2.989e-07 Ha, sweeps 4.1
state converged: max|dE| 1.855e-04 Ha, max|dEmod| 8.885e-08 Ha, sweeps 4.0
avg converged: max|dE| 4.108e-14 Ha, max|dEmod| 4.108e-14 Ha, sweeps 4.9
round trip avg k=1: |c - c0| 1.570e-03, dE -1.3430e-03 Ha
round trip etrs k=1: |c - c0| 7.892e-04, dE -6.7519e-04 Ha
round trip etrs k=None: |c - c0| 3.323e-12, dE 1.9706e-12 Ha
PASS
```
